# Why NiSi2 can have a sharp nucleation temperature near phase equilibrium: test program

```python
"""
Result under test: nucleation of NiSi2 from NiSi + Si near equilibrium.
theta = k_B T (eV); D = theta*s - h is the driving force per formula unit.
Barrier: W = K/D^2, K = 16 pi gamma^3 v^2 f/3 for a symmetric lens.
Expected number of nuclei: ln N = Lam - (Q + W)/theta.
At N = 1: d ln N/d ln theta = Lam + 2 (W/theta) (theta*s/D).
gamma: energy of each new interface; gamma0: energy of the replaced one;
v: formula volume; f: lens factor; Q: kinetic activation energy;
Lam: log of attempts in the chosen area and time.
All material parameters are round model values. Units: eV and angstrom.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

kB = constants.k / constants.e
gamma, gamma0, v = 0.010, 0.016, 40.0
h, s, Q, Lam = 0.065, 1.0, 1.5, 50.0
theta0 = h / s
cos_contact = gamma0 / (2 * gamma)
f = (2 - 3 * cos_contact + cos_contact**3) / 2
K = 16 * np.pi * gamma**3 * v**2 * f / 3


def linear_drive(theta):
    return s * theta - h


def log_number(theta, drive, strength=K):
    return Lam - (Q + strength / drive(theta)**2) / theta


def nucleation_theta(drive, low, strength=K):
    return brentq(lambda t: log_number(t, drive, strength), low, 1.0,
                  xtol=1e-14)


def relative_slope(theta, drive):
    step = 1e-5 * theta
    return theta * (log_number(theta + step, drive)
                    - log_number(theta - step, drive)) / (2 * step)


def window(drive, center, low):
    # Temperatures at which P(at least one nucleus) is 10 and 90 percent.
    def miss(theta, probability):
        return 1 - np.exp(-np.exp(log_number(theta, drive))) - probability
    lower = brentq(miss, low, center, args=(0.1,), xtol=1e-14)
    upper = brentq(miss, center, 1.3 * center, args=(0.9,), xtol=1e-14)
    return lower, upper


# Lens geometry by quadrature, with the contact angle left free.
def unit_lens(c):
    volume = 2 * quad(lambda z: np.pi * (1 - z*z), c, 1)[0]
    area = 2 * quad(lambda a: 2*np.pi*np.sin(a), 0, np.arccos(c))[0]
    return volume, area


def lens_energy(c, volume):
    unit_volume, unit_area = unit_lens(c)
    radius = (volume / unit_volume)**(1 / 3)
    return radius**2 * (gamma*unit_area - gamma0*np.pi*(1 - c*c))


def best_shape(volume):
    return minimize_scalar(lens_energy, bounds=(0.05, 0.99), args=(volume,),
                           method="bounded", options={"xatol": 1e-8})


theta_n = nucleation_theta(linear_drive, theta0 * (1 + 1e-6))
D_n = linear_drive(theta_n)
W_n = K / D_n**2
radius_n = 2 * gamma * v / D_n

# Barrier as a minimum over shape and a maximum over size.
saddle = minimize_scalar(
    lambda x: np.exp(x) * D_n / v - best_shape(np.exp(x)).fun,
    bounds=(np.log(1e3), np.log(1e5)), method="bounded",
    options={"xatol": 1e-7})
W_numeric = -saddle.fun
volume_numeric = np.exp(saddle.x)
shape_numeric = best_shape(volume_numeric).x
n_crit = volume_numeric / v
assert abs(shape_numeric - cos_contact) < 1e-4
assert abs(W_numeric / W_n - 1) < 1e-6
assert abs(volume_numeric / (unit_lens(cos_contact)[0]*radius_n**3) - 1) < 1e-3
assert abs(n_crit * D_n / 2 / W_n - 1) < 1e-3

# Zeldovich factor times attachment area: independence of driving force.
surface_coefficient = best_shape(1000.0).fun / (1000.0 / v)**(2 / 3)


def kinetic_product(drive_value, theta):
    def work(n):
        return surface_coefficient * n**(2 / 3) - n * drive_value
    peak = minimize_scalar(lambda x: -work(np.exp(x)), bounds=(1, 12),
                           method="bounded", options={"xatol": 1e-9})
    n = np.exp(peak.x)
    step = 0.002 * n
    curvature = (work(n + step) - 2*work(n) + work(n - step)) / step**2
    return np.sqrt(-curvature / (2*np.pi*theta)) * n**(2 / 3)


product_ratio = kinetic_product(2*D_n, theta_n) / kinetic_product(D_n, theta_n)
thermal_ratio = kinetic_product(D_n, 2*theta_n) / kinetic_product(D_n, theta_n)
assert abs(product_ratio - 1) < 1e-4
assert abs(thermal_ratio - 1 / np.sqrt(2)) < 1e-4

# Reaction heat capacity C, in units of k_B; thermodynamics by quadrature.
C = 0.3


def entropy_cp(theta):
    return s + quad(lambda t: C / t, theta0, theta, epsabs=1e-14)[0]


def drive_cp(theta):
    enthalpy = h + quad(lambda t: C, theta0, theta, epsabs=1e-14)[0]
    return theta * entropy_cp(theta) - enthalpy


def barrier_ratio(tau):
    return (s * tau / drive_cp(theta0 + tau))**2


def first_order(tau):
    return 1 - C * tau / (s * theta0)


errors = [barrier_ratio(t) - first_order(t) for t in (0.002, 0.001)]
assert abs(errors[0] / errors[1] - 4) < 0.2
theta_cp = nucleation_theta(drive_cp, theta0 * (1 + 1e-5))
W_cp = K / drive_cp(theta_cp)**2
slope_cp = Lam + 2 * W_cp * entropy_cp(theta_cp) / drive_cp(theta_cp)
assert abs(relative_slope(theta_cp, drive_cp) / slope_cp - 1) < 1e-5

# Slope and observable window for the linear driving force.
gain = 2 * theta_n * s / D_n
slope = Lam + gain * W_n / theta_n
assert abs(relative_slope(theta_n, linear_drive) / slope - 1) < 1e-5
for mean in (0.1, 1.0, 2.3):
    no_event = np.prod(np.full(10**6, 1 - mean / 10**6))
    assert abs(no_event - np.exp(-mean)) < 1e-5
log_span = np.log(np.log(10) / np.log(10 / 9))
lower, upper = window(linear_drive, theta_n, theta0 * 1.01)
width = upper - lower
width_formula = log_span * theta_n / slope
# The linearized window omits curvature, estimated at about three percent.
assert abs(width_formula / width - 1) < 0.05


# A constant driving force has no extra slope, however small it is.
def constant_drive(theta):
    return D_n


for value in (D_n, D_n / 2):
    def trial(theta, value=value):
        return value
    root = nucleation_theta(trial, 0.01)
    assert abs(relative_slope(root, trial) / Lam - 1) < 1e-5
flat_lower, flat_upper = window(constant_drive, theta_n, 0.5 * theta_n)
flat_width = flat_upper - flat_lower
flat_formula = log_span * theta_n / Lam
assert abs(flat_formula / flat_width - 1) < 0.05
assert flat_width > 3 * width


# Other signs of the reaction entropy and enthalpy.
def falling_drive(theta):
    return D_n - s * (theta - theta_n)


falling_slope = relative_slope(theta_n, falling_drive)
assert falling_slope < 0
h_exothermic = -0.01


def exothermic_drive(theta):
    return s * theta - h_exothermic


theta_exo = nucleation_theta(exothermic_drive, 0.005)
slope_exo = relative_slope(theta_exo, exothermic_drive)
W_exo = K / exothermic_drive(theta_exo)**2
gain_exo = (slope_exo - Lam) * theta_exo / W_exo
assert 0 < gain_exo < 2

# Small-barrier-strength limit: relative error must fall as sqrt(K).
limit_errors = []
for strength in (1e-4 * K, 0.25e-4 * K):
    root = nucleation_theta(linear_drive, theta0 * (1 + 1e-6), strength)
    leading = np.sqrt(strength / (Lam * theta0 - Q)) / s
    limit_errors.append(leading / (root - theta0) - 1)
assert abs(limit_errors[0] / limit_errors[1] - 2) < 0.05
leading_shift = np.sqrt(K / (Lam * theta0 - Q)) / s

# Scale enthalpy and entropy together, keeping equilibrium fixed.
scaled = []
for scale in (0.5, 1.0, 2.0):
    def scaled_drive(theta, scale=scale):
        return scale * linear_drive(theta)
    root = nucleation_theta(scaled_drive, theta0 * (1 + 1e-6))
    scaled.append((scale, root, relative_slope(root, scaled_drive)))
assert scaled[0][1] > scaled[1][1] > scaled[2][1]
assert scaled[0][2] < scaled[1][2] < scaled[2][2]

print(f"new interface energy gamma = {gamma:.3f} eV/A^2")
print(f"replaced interface energy gamma0 = {gamma0:.3f} eV/A^2")
print(f"formula volume v = {v:.1f} A^3")
print(f"reaction enthalpy h = {h:.3f} eV")
print(f"reaction entropy s = {s:.2f} (units of k_B)")
print(f"kinetic activation energy Q = {Q:.2f} eV")
print(f"log attempt number Lam = {Lam:.1f} (dimensionless)")
print(f"cosine of contact angle = {cos_contact:.3f} (dimensionless)")
print(f"cosine from energy minimum = {shape_numeric:.5f} (dimensionless)")
print(f"lens factor f = {f:.4f} (dimensionless)")
print(f"barrier strength K = {K:.6f} eV^3")
print(f"equilibrium theta0 = {theta0:.5f} eV = {theta0/kB:.1f} K")
print(f"nucleation theta_n = {theta_n:.5f} eV = {theta_n/kB:.1f} K")
print(f"theta_n - theta0 = {theta_n-theta0:.5f} eV")
print(f"small-K estimate of that shift = {leading_shift:.5f} eV")
print(f"driving force at theta_n = {D_n:.5f} eV")
print(f"barrier from formula = {W_n:.5f} eV")
print(f"barrier from min-max search = {W_numeric:.5f} eV")
print(f"barrier / theta_n = {W_n/theta_n:.3f} (dimensionless)")
print(f"critical curvature radius = {radius_n:.2f} A")
print(f"lens half-width = {radius_n*np.sqrt(1-cos_contact**2):.2f} A")
print(f"lens full thickness = {2*radius_n*(1-cos_contact):.2f} A")
print(f"critical size = {n_crit:.1f} formula units")
print(f"kinetic product ratio, D doubled = {product_ratio:.5f}")
print(f"kinetic product ratio, theta doubled = {thermal_ratio:.5f}")
print(f"enhancement factor 2 theta s/D = {gain:.3f} (dimensionless)")
print(f"relative slope = {slope:.2f} (dimensionless)")
print(f"log span of 10-90% window = {log_span:.4f} (dimensionless)")
print(f"10% temperature = {lower:.5f} eV")
print(f"90% temperature = {upper:.5f} eV")
print(f"10-90% width = {width:.6f} eV = {width/kB:.2f} K")
print(f"linearized width = {width_formula:.6f} eV")
print(f"constant-D width = {flat_width:.6f} eV = {flat_width/kB:.2f} K")
print(f"constant-D linearized width = {flat_formula:.6f} eV")
print(f"width ratio constant-D/linear-D = {flat_width/width:.3f}")
print(f"heat capacity C = {C:.2f} (units of k_B)")
print(f"barrier ratio with C at theta_n = {barrier_ratio(theta_n-theta0):.5f}")
print(f"first-order barrier ratio = {first_order(theta_n-theta0):.5f}")
print(f"nucleation theta with C = {theta_cp:.5f} eV")
print(f"relative slope with C = {slope_cp:.2f} (dimensionless)")
print(f"relative slope for s = -1: {falling_slope:.2f} (dimensionless)")
print(f"exothermic test enthalpy = {h_exothermic:.3f} eV")
print(f"exothermic nucleation theta = {theta_exo:.5f} eV")
print(f"exothermic enhancement factor = {gain_exo:.3f} (dimensionless)")
for scale, root, value in scaled:
    print(f"h,s scale {scale:.1f}: theta_n {root:.5f} eV, slope {value:.2f}")
print("verified")
```

Printed output:

```
new interface energy gamma = 0.010 eV/A^2
replaced interface energy gamma0 = 0.016 eV/A^2
formula volume v = 40.0 A^3
reaction enthalpy h = 0.065 eV
reaction entropy s = 1.00 (units of k_B)
kinetic activation energy Q = 1.50 eV
log attempt number Lam = 50.0 (dimensionless)
cosine of contact angle = 0.800 (dimensionless)
cosine from energy minimum = 0.80000 (dimensionless)
lens factor f = 0.0560 (dimensionless)
barrier strength K = 0.001501 eV^3
equilibrium theta0 = 0.06500 eV = 754.3 K
nucleation theta_n = 0.08779 eV = 1018.8 K
theta_n - theta0 = 0.02279 eV
small-K estimate of that shift = 0.02929 eV
driving force at theta_n = 0.02279 eV
barrier from formula = 2.88966 eV
barrier from min-max search = 2.88966 eV
barrier / theta_n = 32.914 (dimensionless)
critical curvature radius = 35.10 A
lens half-width = 21.06 A
lens full thickness = 14.04 A
critical size = 253.6 formula units
kinetic product ratio, D doubled = 1.00000
kinetic product ratio, theta doubled = 0.70711
enhancement factor 2 theta s/D = 7.703 (dimensionless)
relative slope = 303.55 (dimensionless)
log span of 10-90% window = 3.0844 (dimensionless)
10% temperature = 0.08717 eV
90% temperature = 0.08804 eV
10-90% width = 0.000869 eV = 10.09 K
linearized width = 0.000892 eV
constant-D width = 0.005270 eV = 61.16 K
constant-D linearized width = 0.005416 eV
width ratio constant-D/linear-D = 6.064
heat capacity C = 0.30 (units of k_B)
barrier ratio with C at theta_n = 0.91163
first-order barrier ratio = 0.89480
nucleation theta with C = 0.08696 eV
relative slope with C = 319.72 (dimensionless)
relative slope for s = -1: -203.55 (dimensionless)
exothermic test enthalpy = -0.010 eV
exothermic nucleation theta = 0.04138 eV
exothermic enhancement factor = 1.611 (dimensionless)
h,s scale 0.5: theta_n 0.10501 eV, slope 237.47
h,s scale 1.0: theta_n 0.08779 eV, slope 303.55
h,s scale 2.0: theta_n 0.07756 eV, slope 428.60
verified
```
